# When Two Parallel Transistor Fingers Stop Sharing Current Equally: a program that tests the result

```python
# Result under test: two identical parallel transistor fingers at fixed total
# current share it stably only while
#     loop gain = V * c * (R_self - R_mutual) < 1,
# V: drain voltage; c: dI/dT of one finger at fixed terminal voltages (A/K);
# R_self, R_mutual: finger temperature rise per watt in itself / its neighbour.
# Each finger is given one temperature and a uniform current along its width.
# If the current may vary along the 200 um fingers of the worked example, equal
# sharing is already lost near 184 V, and at 230 V a hot spot in one finger can
# carry the whole current.
# Fingers obey I = K(T) (gate - threshold(T))^2 / 2. SI units inside the code.
# Gate voltage is counted from the threshold at the base temperature.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import erf

# Rough typical parameters of a lateral Ga2O3 transistor
T_BASE = 300.0           # K
WIDTH = 200e-6           # finger width, m
HEAT_LENGTH = 2e-6       # length of the heated strip, m
PITCH = 50e-6            # distance between finger centres, m
CONDUCTIVITY = 15.0      # W/(m K)
HEAT_CAPACITY = 2.9e6    # J/(m^3 K)
MOBILITY = 80e-4         # m^2/(V s)
OXIDE = 20e-9            # gate oxide thickness, m
OXIDE_PERMITTIVITY = 9.0
GATE_LENGTH = 1e-6       # m
DRIFT_LENGTH = 10e-6     # gate to drain, m
SHIFT = 5e-3             # fall of threshold voltage per kelvin, V/K
CURRENT = 0.5e-3         # mean current per finger, A
SUBSTRATE = 500e-6       # m
SOURCE_RESISTANCE = 5e-3 / WIDTH   # 5 ohm mm of access resistance, in ohm
K_BASE = (MOBILITY * OXIDE_PERMITTIVITY * const.epsilon_0 / OXIDE
          * WIDTH / GATE_LENGTH)


def gain_factor(temp, power=1.0):
    return K_BASE * (T_BASE / temp) ** power


def finger_current(gate, temp, shift=SHIFT, power=1.0):
    overdrive = np.maximum(gate + shift * (temp - T_BASE), 0.0)
    return 0.5 * gain_factor(temp, power) * overdrive ** 2


def temp_coefficient(current, temp, shift=SHIFT, power=1.0):
    return (shift * np.sqrt(2 * gain_factor(temp, power) * current)
            - power * current / temp)


def shared_gate(temps, total, shift=SHIFT, power=1.0):
    thresholds = -shift * (temps - T_BASE)
    top = (thresholds.max()
           + 1.1 * np.sqrt(2 * total / gain_factor(temps, power).min()))
    return brentq(lambda g: finger_current(g, temps, shift, power).sum()
                  - total, thresholds.min(), top, xtol=1e-15, rtol=1e-14)


# ---- temperature coefficient against finite differences at fixed gate
test_temp, step = 370.0, 1e-2
test_gate = np.sqrt(2 * CURRENT / gain_factor(test_temp)) \
    - SHIFT * (test_temp - T_BASE)
slope = (finger_current(test_gate, test_temp + step)
         - finger_current(test_gate, test_temp - step)) / (2 * step)
assert abs(slope / temp_coefficient(CURRENT, test_temp) - 1) < 1e-6


# ---- thermal resistances: mean of 1/(2 pi k r) over two rectangles
def mean_resistance(distance):
    def integrand(x):
        u = abs(x + distance)
        return (HEAT_LENGTH - abs(x)) * (
            WIDTH * np.arcsinh(WIDTH / u) - np.hypot(WIDTH, u) + u)
    value = sum(quad(integrand, lo, hi, epsabs=0, epsrel=1e-9)[0]
                for lo, hi in ((-HEAT_LENGTH, 0), (0, HEAT_LENGTH)))
    return value / (np.pi * CONDUCTIVITY * (WIDTH * HEAT_LENGTH) ** 2)


DIFFUSIVITY = CONDUCTIVITY / HEAT_CAPACITY


def mean_impedance(distance, rate):
    # Laplace transform of the heat kernel; spread = sqrt(4 * diffusivity * t)
    spread = np.geomspace(1e-12, 0.1, 8001)

    def overlap(length, offset):
        def second_integral(u):
            return (0.5 * u * erf(u / spread) + spread
                    / (2 * np.sqrt(np.pi)) * np.exp(-(u / spread) ** 2))
        return (second_integral(offset + length) - 2 * second_integral(offset)
                + second_integral(offset - length)) / length ** 2
    kernel = overlap(HEAT_LENGTH, distance) * overlap(WIDTH, 0.0)
    kernel = kernel * np.exp(-rate * spread ** 2 / (4 * DIFFUSIVITY))
    value = trapezoid(kernel * spread, np.log(spread)) / np.sqrt(np.pi)
    if rate == 0:
        value += 1 / (np.pi ** 1.5 * spread[-1])   # remaining late-time tail
    return value / CONDUCTIVITY


R_SELF, R_MUTUAL = mean_resistance(0.0), mean_resistance(PITCH)
R_DIFF, R_SUM = R_SELF - R_MUTUAL, R_SELF + R_MUTUAL
assert abs(mean_impedance(0.0, 0) / R_SELF - 1) < 1e-5
assert abs(mean_impedance(PITCH, 0) / R_MUTUAL - 1) < 1e-5


# ---- formulas for the loop gain and for the unequal state
def equal_temp(drain, r_self, r_mutual, current=CURRENT):
    return T_BASE + drain * current * (r_self + r_mutual)


def loop_gain(drain, r_self, r_mutual):
    temp = equal_temp(drain, r_self, r_mutual)
    return drain * temp_coefficient(CURRENT, temp) * (r_self - r_mutual)


def common_gain(drain, r_self, r_mutual):
    return (loop_gain(drain, r_self, r_mutual)
            * (r_self + r_mutual) / (r_self - r_mutual))


def threshold_voltage(gain, *resistances):
    return brentq(lambda v: gain(v, *resistances) - 1, 20, 600)


def mu_tau(drain, r_self, r_mutual):
    temp = equal_temp(drain, r_self, r_mutual)
    heat = drain * CURRENT * (r_self - r_mutual)
    overdrive = np.sqrt(2 * CURRENT / gain_factor(temp))
    return 2 * SHIFT * heat / overdrive, heat / temp


def imbalance(drain, r_self, r_mutual):
    mu, tau = mu_tau(drain, r_self, r_mutual)
    return np.sqrt((mu**2 - (1 + tau)**2) / (mu**2 * (mu**2 / 4 - tau)))


# ---- stability on a thermal network with the full nonlinear transistor
NODES, FIRST, SECOND = 25, 8, 16
link, leak = 5e-3, 1.5e-4                      # W/K
conductance = np.diag(np.full(NODES, leak))
for i in range(NODES - 1):
    conductance[i:i + 2, i:i + 2] += link * np.array([[1, -1], [-1, 1]])
capacity = 1e-8 * (1 + 0.1 * abs(np.arange(NODES) - NODES // 2))   # J/K
inverse = np.linalg.inv(conductance)
net = (inverse[FIRST, FIRST], inverse[FIRST, SECOND])
fingers = [FIRST, SECOND]


def growth_rates(drain, mean_current=CURRENT, split=0.0, shift=SHIFT,
                 power=1.0, gate_held=False):
    total = 2 * mean_current
    steady = np.zeros(NODES)
    steady[fingers] = mean_current * np.array([1 + split, 1 - split])
    rise = inverse @ (drain * steady)
    gate_start = shared_gate(T_BASE + rise[fingers], total, shift, power)

    def heating_rate(state):
        temps = T_BASE + state[fingers]
        gate = gate_start if gate_held else shared_gate(
            temps, total, shift, power)
        source = np.zeros(NODES)
        source[fingers] = drain * finger_current(gate, temps, shift, power)
        return (source - conductance @ state) / capacity
    residual = heating_rate(rise) * capacity
    assert np.max(abs(residual)) < 1e-8 * drain * total   # truly stationary
    h = 1e-2
    jacobian = np.array([(heating_rate(rise + h * e) - heating_rate(rise - h * e))
                         / (2 * h) for e in np.eye(NODES)]).T
    rates = np.linalg.eigvals(jacobian)
    assert np.max(abs(rates.imag)) < 1e-6 * np.max(abs(rates))
    return rates.real


net_threshold = threshold_voltage(loop_gain, *net)
assert growth_rates(0.98 * net_threshold).max() < 0
assert growth_rates(1.02 * net_threshold).max() > 0
assert np.sum(growth_rates(1.02 * net_threshold) > 0) == 1

# growth rate from the difference impedance of the network
v_test = 1.08 * net_threshold
pattern = np.zeros(NODES)
pattern[FIRST], pattern[SECOND] = 1, -1
c_test = temp_coefficient(CURRENT, equal_temp(v_test, *net))
predicted = brentq(lambda s: v_test * c_test * 0.5 * pattern @ np.linalg.solve(
    conductance + s * np.diag(capacity), pattern) - 1, 0, 1e7, rtol=1e-12)
assert abs(growth_rates(v_test).max() / predicted - 1) < 1e-4

# the unequal state is stable where the equal one is not
assert growth_rates(v_test, split=imbalance(v_test, *net)).max() < 0

# with the gate held instead of the total current, the common mode goes first
net_common = threshold_voltage(common_gain, *net)
assert growth_rates(0.98 * net_common, gate_held=True).max() < 0
assert growth_rates(1.02 * net_common, gate_held=True).max() > 0
assert growth_rates(1.02 * net_common).max() < 0

# negative coefficient: stable even for gain below -1 (formal hot test case)
hot_temp = equal_temp(200.0, *net, current=0.01)
negative_gain = (200.0 * temp_coefficient(0.01, hot_temp, 0.0, 3.0)
                 * (net[0] - net[1]))
assert negative_gain < -1
assert growth_rates(200.0, 0.01, shift=0.0, power=3.0).max() < 0

# ---- worked example
pair = (R_SELF, R_MUTUAL)
V_CRIT = threshold_voltage(loop_gain, *pair)
V_COMMON = threshold_voltage(common_gain, *pair)
T_CRIT = equal_temp(V_CRIT, *pair)
C_CRIT = temp_coefficient(CURRENT, T_CRIT)
OVERDRIVE = np.sqrt(2 * CURRENT / gain_factor(T_CRIT))
V_LOW, V_HIGH = 180.0, 230.0
assert V_LOW < V_CRIT < V_HIGH


def finger_temps(drain, x):
    currents = CURRENT * np.array([1 + x, 1 - x])
    return T_BASE + drain * (R_SELF * currents + R_MUTUAL * currents[::-1])


def current_surplus(x, drain):
    temps = finger_temps(drain, x)
    gate = shared_gate(temps, 2 * CURRENT)
    return finger_current(gate, temps)[0] - CURRENT * (1 + x)


x_high = imbalance(V_HIGH, *pair)
x_numeric = brentq(current_surplus, 0.01, 0.999, args=(V_HIGH,), xtol=1e-13)
assert abs(x_high - x_numeric) < 1e-7


def off_condition(drain):
    mu, tau = mu_tau(drain, *pair)
    return mu ** 2 - 2 * (1 + tau)


V_OFF = brentq(off_condition, V_CRIT, 600)
for factor, is_off in ((0.98, False), (1.02, True)):
    temps = finger_temps(factor * V_OFF, 1.0)
    cold = finger_current(shared_gate(temps, 2 * CURRENT), temps)[1]
    assert (cold < 1e-12 * CURRENT) == is_off

c_high = temp_coefficient(CURRENT, equal_temp(V_HIGH, *pair))
RATE = brentq(lambda s: V_HIGH * c_high * (
    mean_impedance(0.0, s) - mean_impedance(PITCH, s)) - 1, 1e-3, 1e7)

# mutual impedance at this rate by a direct average over both rectangles
gx, wx = np.polynomial.legendre.leggauss(6)
gy, wy = np.polynomial.legendre.leggauss(60)
dx = PITCH + 0.5 * HEAT_LENGTH * (gx[:, None] - gx[None, :])
dy = 0.5 * WIDTH * (gy[:, None] - gy[None, :])
r = np.sqrt(dx[:, :, None, None] ** 2 + dy[None, None] ** 2)
green = np.exp(-np.sqrt(RATE / DIFFUSIVITY) * r) / (2 * np.pi * CONDUCTIVITY * r)
direct = np.einsum('abcd,a,b,c,d->', green, wx, wx, wy, wy) / 16
assert abs(direct / mean_impedance(PITCH, RATE) - 1) < 1e-5


# ---- sizes of neglected effects
# conductivity falling as 1/T: true temperature = T_BASE * exp(rise / T_BASE)
def true_temp(drain):
    return T_BASE * np.exp(drain * CURRENT * R_SUM / T_BASE)


linear_rise = quad(lambda t: T_BASE / t, T_BASE, true_temp(150.0))[0]
assert abs(linear_rise / (150.0 * CURRENT * R_SUM) - 1) < 1e-9
V_CRIT_HOT = brentq(lambda v: v * temp_coefficient(CURRENT, true_temp(v))
                    * R_DIFF * true_temp(v) / T_BASE - 1, 20, 400)


# source access resistance lowers the coefficient by 1 + g_m * R
def ballast(temp):
    return 1 + SOURCE_RESISTANCE * np.sqrt(2 * gain_factor(temp) * CURRENT)


def ballasted_current(gate, temp):
    return brentq(lambda i: finger_current(gate - i * SOURCE_RESISTANCE, temp)
                  - i, 0, 0.1, xtol=1e-17, rtol=1e-14)


gate_b = test_gate + CURRENT * SOURCE_RESISTANCE
slope_b = (ballasted_current(gate_b, test_temp + 0.05)
           - ballasted_current(gate_b, test_temp - 0.05)) / 0.1
assert abs(slope_b * ballast(test_temp)
           / temp_coefficient(CURRENT, test_temp) - 1) < 1e-5
V_CRIT_BALLAST = brentq(lambda v: loop_gain(v, *pair)
                        / ballast(equal_temp(v, *pair)) - 1, 20, 600)

# cold plane under the substrate: alternating image sources (point estimate)
n = np.arange(1, 4001)
signs = (-1.0) ** n / (np.pi * CONDUCTIVITY)
partial = np.cumsum(signs / (2 * n * SUBSTRATE))
base_shift = 0.5 * (partial[-1] + partial[-2])
assert abs(base_shift * 2 * np.pi * CONDUCTIVITY * SUBSTRATE
           / -np.log(2) - 1) < 1e-6
base_diff = np.sum(signs * (1 / (2 * n * SUBSTRATE)
                            - 1 / np.hypot(2 * n * SUBSTRATE, PITCH)))

# centre of a finger against its mean
centre = 4 * quad(lambda x: np.arcsinh(WIDTH / 2 / x), 0, HEAT_LENGTH / 2,
                  epsabs=0, epsrel=1e-9)[0] / (
    2 * np.pi * CONDUCTIVITY * WIDTH * HEAT_LENGTH)

K_LOW, K_HIGH = 11.0, 27.0       # rough range over crystal directions, W/(m K)
scaled = [threshold_voltage(loop_gain, R_SELF * CONDUCTIVITY / k,
                            R_MUTUAL * CONDUCTIVITY / k) for k in (K_LOW, K_HIGH)]
BREAKDOWN = 8.0                  # rough intrinsic breakdown field, MV/cm
SATURATION = 1e7                 # rough saturation speed, cm/s
thermal_voltage = const.k * T_CRIT / const.e
speed = MOBILITY * OVERDRIVE / GATE_LENGTH * 100
hot, cool = finger_temps(V_HIGH, x_high)

print("INPUTS (rough typical Ga2O3 transistor)")
print(f"base temperature {T_BASE:.0f} K; total current {2e3*CURRENT:.2f} mA")
print(f"finger width {WIDTH*1e6:.0f} um; pitch {PITCH*1e6:.0f} um")
print(f"heated length {HEAT_LENGTH*1e6:.1f} um; gate length {GATE_LENGTH*1e6:.1f} um")
print(f"gate-drain length {DRIFT_LENGTH*1e6:.0f} um; substrate {SUBSTRATE*1e6:.0f} um")
print(f"thermal conductivity {CONDUCTIVITY:.0f} W/(m K)")
print(f"heat capacity {HEAT_CAPACITY/1e6:.1f} J/(cm3 K)")
print(f"mobility {MOBILITY*1e4:.0f} cm2/(V s); oxide {OXIDE*1e9:.0f} nm")
print(f"oxide relative permittivity {OXIDE_PERMITTIVITY:.0f}")
print(f"threshold voltage fall {SHIFT*1e3:.1f} mV/K")
print(f"K at base temperature {K_BASE*1e3:.3f} mA/V2")
print("THERMAL RESISTANCES")
print(f"self {R_SELF:.1f} K/W; mutual {R_MUTUAL:.1f} K/W")
print(f"self minus mutual {R_DIFF:.1f} K/W; sum {R_SUM:.1f} K/W")
print("THRESHOLD OF EQUAL SHARING (uniform current along each finger)")
print(f"drain voltage at gain 1: {V_CRIT:.1f} V")
print(f"finger temperature there {T_CRIT:.1f} K")
print(f"overdrive there {OVERDRIVE:.4f} V")
print(f"current temperature coefficient there {C_CRIT*1e6:.3f} uA/K")
print(f"power per finger there {V_CRIT*CURRENT*1e3:.1f} mW")
print(f"fixed-gate runaway voltage, same current: {V_COMMON:.1f} V")
print("BELOW AND ABOVE (uniform current along each finger)")
for v in (V_LOW, V_HIGH):
    t = equal_temp(v, *pair)
    print(f"{v:.0f} V: gain {loop_gain(v, *pair):.4f}; equal temperature {t:.1f} K; "
          f"c {temp_coefficient(CURRENT, t)*1e6:.3f} uA/K")
mu_h, tau_h = mu_tau(V_HIGH, *pair)
print(f"{V_HIGH:.0f} V: mu {mu_h:.4f}; tau {tau_h:.4f}; imbalance x {x_high:.4f}")
print(f"{V_HIGH:.0f} V: x from numerical shared-gate solution {x_numeric:.4f}")
print(f"{V_HIGH:.0f} V: final currents {CURRENT*(1+x_high)*1e3:.3f} mA "
      f"and {CURRENT*(1-x_high)*1e3:.3f} mA")
print(f"{V_HIGH:.0f} V: final temperatures {hot:.1f} K and {cool:.1f} K")
print(f"{V_HIGH:.0f} V: growth time of a small imbalance {1e3/RATE:.3f} ms")
print(f"one finger switches off at {V_OFF:.1f} V")
print("NETWORK TEST")
print(f"self {net[0]:.1f} K/W; mutual {net[1]:.1f} K/W; threshold {net_threshold:.1f} V")
print(f"largest rate at 0.98 threshold {growth_rates(0.98*net_threshold).max():.1f} 1/s")
print(f"largest rate at 1.02 threshold {growth_rates(1.02*net_threshold).max():.1f} 1/s")
print(f"negative-coefficient case: gain {negative_gain:.2f}, stable")
print("NEGLECTED EFFECTS")
print(f"conductivity falling as 1/T: threshold {V_CRIT_HOT:.1f} V")
print(f"conductivity {K_LOW:.0f} W/(m K): threshold {scaled[0]:.1f} V")
print(f"conductivity {K_HIGH:.0f} W/(m K): threshold {scaled[1]:.1f} V")
print(f"source resistance {SOURCE_RESISTANCE:.0f} ohm: threshold {V_CRIT_BALLAST:.1f} V")
print(f"cold substrate base: self resistance change {base_shift:.1f} K/W")
print(f"cold substrate base: self-minus-mutual change {base_diff:.3f} K/W")
print(f"finger centre rise over mean rise, own heat: {centre/R_SELF:.3f}")
print(f"mean drain field at {V_HIGH:.0f} V: {V_HIGH/DRIFT_LENGTH/1e8:.3f} MV/cm")
print(f"rough breakdown field {BREAKDOWN:.0f} MV/cm")
print(f"overdrive over thermal voltage at threshold {OVERDRIVE/thermal_voltage:.1f}")
print(f"channel drift speed with base-temperature mobility {speed:.2e} cm/s; rough saturation {SATURATION:.0e} cm/s")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough typical Ga2O3 transistor)
base temperature 300 K; total current 1.00 mA
finger width 200 um; pitch 50 um
heated length 2.0 um; gate length 1.0 um
gate-drain length 10 um; substrate 500 um
thermal conductivity 15 W/(m K)
heat capacity 2.9 J/(cm3 K)
mobility 80 cm2/(V s); oxide 20 nm
oxide relative permittivity 9
threshold voltage fall 5.0 mV/K
K at base temperature 6.375 mA/V2
THERMAL RESISTANCES
self 615.6 K/W; mutual 139.4 K/W
self minus mutual 476.1 K/W; sum 755.0 K/W
THRESHOLD OF EQUAL SHARING (uniform current along each finger)
drain voltage at gain 1: 212.1 V
finger temperature there 380.1 K
overdrive there 0.4458 V
current temperature coefficient there 9.900 uA/K
power per finger there 106.1 mW
fixed-gate runaway voltage, same current: 128.9 V
BELOW AND ABOVE (uniform current along each finger)
180 V: gain 0.8605; equal temperature 368.0 K; c 10.040 uA/K
230 V: gain 1.0760; equal temperature 386.8 K; c 9.825 uA/K
230 V: mu 1.2175; tau 0.1416; imbalance x 0.7266
230 V: x from numerical shared-gate solution 0.7266
230 V: final currents 0.863 mA and 0.137 mA
230 V: final temperatures 426.6 K and 347.0 K
230 V: growth time of a small imbalance 0.303 ms
one finger switches off at 298.8 V
NETWORK TEST
self 607.7 K/W; mutual 159.8 K/W; threshold 227.3 V
largest rate at 0.98 threshold -527.1 1/s
largest rate at 1.02 threshold 542.7 1/s
negative-coefficient case: gain -1.46, stable
NEGLECTED EFFECTS
conductivity falling as 1/T: threshold 169.6 V
conductivity 11 W/(m K): threshold 155.6 V
conductivity 27 W/(m K): threshold 381.8 V
source resistance 25 ohm: threshold 225.2 V
cold substrate base: self resistance change -14.7 K/W
cold substrate base: self-minus-mutual change -0.024 K/W
finger centre rise over mean rise, own heat: 1.086
mean drain field at 230 V: 0.230 MV/cm
rough breakdown field 8 MV/cm
overdrive over thermal voltage at threshold 13.6
channel drift speed with base-temperature mobility 3.57e+05 cm/s; rough saturation 1e+07 cm/s
ALL CHECKS PASSED
```
